# Cube-Root Spreading of a Delta-Doped Sheet with Concentration-Proportional Diffusivity: a program that tests the result

```python
"""
Result under test: if dopant diffusivity is D = beta*C, a sheet of dose Q at x = 0
spreads as C = C0*(1 - x^2/w^2) for |x| < w and C = 0 outside, where
w = (9*beta*Q*t/2)^(1/3) is the half-width and C0 = 3*Q/(4*w) is the peak.
C: concentration, t: anneal time, p: hole density, n_i: intrinsic density,
D_i: dopant diffusivity in intrinsic material; beta = 2*D_i/n_i when C >> n_i.
Example: boron in silicon at 800 C, with rough typical parameters.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.linalg import solve_banded
from scipy.constants import e, k, h, m_e, epsilon_0, zero_Celsius

# ---------- symbolic check of the parabola ----------
xs, ts, bs, qs = sp.symbols("x t beta Q", positive=True)
ws = (sp.Rational(9, 2) * bs * qs * ts) ** sp.Rational(1, 3)
cs = 3 * qs / (4 * ws) * (1 - xs**2 / ws**2)
assert sp.simplify(sp.diff(cs, ts) - sp.diff(bs * cs * sp.diff(cs, xs), xs)) == 0
assert sp.simplify(2 * sp.integrate(cs, (xs, 0, ws)) - qs) == 0
assert sp.simplify(sp.diff(ws, ts) + bs * sp.diff(cs, xs).subs(xs, ws)) == 0

# ---------- asymmetric sheet spread by finite differences, beta = Q = 1 ----------
def half_width(time):
    return (4.5 * time) ** (1 / 3)

cell = half_width(1.0) / 200
faces = np.arange(501) * cell
conc = np.zeros(500)
conc[225:240] = 3.0
conc[240:270] = 1.0
conc /= conc.sum() * cell
middle = 0.5 * (faces[1:] + faces[:-1])
centre = (conc * middle).sum() * cell
faces = faces - centre
middle = middle - centre
fractions = (np.arange(2000) + 0.5) / 2000
s_grid = np.linspace(-1, 1, 20001)
m_grid = 0.5 + 0.75 * (s_grid - s_grid**3 / 3)
unit_quantile = np.interp(fractions, m_grid, s_grid)

def rms_distance(profile, time):
    """rms distance between equal-dose-fraction positions of profile and parabola"""
    cumulative = np.concatenate(([0.0], np.cumsum(profile) * cell))
    position = np.interp(fractions, cumulative, faces)
    return np.sqrt(np.mean((position - half_width(time) * unit_quantile) ** 2))

distances = [rms_distance(conc, 0.0)]
rms_widths = []
clock = 0.0
for target in (0.001, 0.01, 0.1, 1.0):
    while target - clock > 1e-12 * target:
        dt = min(0.4 * cell**2 / conc.max(), target - clock)
        half_square = 0.5 * conc * conc
        conc[1:-1] += dt / cell**2 * (half_square[2:] - 2 * half_square[1:-1]
                                      + half_square[:-2])
        clock += dt
    distances.append(rms_distance(conc, target))
    rms_widths.append(np.sqrt((conc * middle**2).sum() * cell))
distances = np.array(distances) / cell
exponent = np.log10(rms_widths[3] / rms_widths[2])
w_end = half_width(1.0)
parabola = 0.75 / w_end * np.maximum(1 - (middle / w_end) ** 2, 0)
shape_error = np.abs(conc - parabola).max() / parabola.max()
assert np.all(np.diff(distances[:4]) < 0)
assert distances[4] < 0.5               # below half a grid cell
assert abs(exponent - 1 / 3) < 0.006    # finite starting width shifts it slightly
assert shape_error < 0.01

# ---------- pair diffusion without assuming D proportional to C ----------
def potential(c, u, stiffness):
    """u = ln(p/n_i) from Poisson's equation, by Newton iteration"""
    band = np.zeros((3, c.size))
    band[0, 1:] = -stiffness
    band[2, :-1] = -stiffness
    diagonal = np.full(c.size, 2 * stiffness)
    diagonal[[0, -1]] = stiffness
    for _ in range(200):
        bend = stiffness * np.diff(u)
        residual = np.sinh(u) - c / 2
        residual[:-1] -= bend
        residual[1:] += bend
        band[1] = diagonal + np.cosh(u)
        change = np.clip(solve_banded((1, 1), band, -residual), -1, 1)
        u = u + change
        if np.abs(change).max() < 1e-6:
            return u
    raise AssertionError("Poisson iteration did not converge")

def anneal(dose_length, tau, screening, neutral_share, step=0.25):
    """c = C/n_i on x > 0 (nm); dose_length = Q/n_i (nm), tau = D_i*t (nm^2).
    The sheet starts 1 nm wide. screening = 0 means local neutrality;
    neutral_share is the part of D_i that does not grow with p."""
    x = (np.arange(int(70 / step)) + 0.5) * step
    c = np.zeros(x.size)
    c[:int(round(0.5 / step))] = dose_length
    u = np.arcsinh(c / 2)
    done = 0.0
    while tau - done > 1e-12 * tau:
        if screening == 0:
            u = np.arcsinh(c / 2)
        else:
            u = potential(c, u, (screening / step) ** 2)
        p = np.exp(u)
        mobility = 1 - neutral_share + neutral_share * np.exp(-(u[1:] + u[:-1]) / 2)
        inflow = mobility * np.diff(c * p)
        dt = min(0.4 * step**2 / (p + c).max(), tau - done)
        c[:-1] += dt / step**2 * inflow
        c[1:] -= dt / step**2 * inflow
        done += dt
    return x, c

def depth_at(x, c, level):
    return np.interp(-np.log(level), -np.log(c + 1e-300), x)

# ---------- worked example: inputs ----------
temperature = 800 + zero_Celsius
n_i, D_i = 2e18, 4e-17          # cm^-3, cm^2/s
dose, time = 5e13, 1800.0       # cm^-2, s
solubility = 4e19               # cm^-3, rough
neutral_share = 0.05            # rough
permittivity = 11.7 * epsilon_0
background = 1e17               # cm^-3, level used to locate the foot

beta = 2 * D_i / n_i
def width_nm(seconds):
    return (4.5 * beta * dose * seconds) ** (1 / 3) * 1e7
w = width_nm(time)
peak = 0.75 * dose / (w * 1e-7)
dose_length = dose / n_i * 1e7
tau = D_i * time * 1e14
screening = np.sqrt(permittivity * k * temperature / (2 * e**2 * n_i * 1e6)) * 1e9

# strongly extrinsic limit must give the parabola of the same half-width
x, c = anneal(100 * dose_length, tau / 100, 0, 0)
limit_peak = 0.75 * 100 * dose_length / w
limit_error = np.abs(c - limit_peak * np.maximum(1 - (x / w) ** 2, 0)).max() / limit_peak
assert abs(c[0] / limit_peak - 1) < 0.01
assert limit_error < 0.02

models = {}
for name, length, share in (("neutral", 0, 0), ("Poisson", screening, 0),
                            ("Poisson+D0", screening, neutral_share)):
    x, c = anneal(dose_length, tau, length, share)
    assert abs(2 * c.sum() * 0.25 / dose_length - 1) < 1e-9
    models[name] = (c[0] * n_i, depth_at(x, c, c[0] / 2),
                    depth_at(x, c, background / n_i))
assert models["neutral"][2] > w     # a foot lies beyond the ideal edge
x, c = anneal(dose_length, tau, screening, 0, step=0.5)
assert abs(c[0] * n_i / models["Poisson"][0] - 1) < 0.02
assert abs(depth_at(x, c, background / n_i) / models["Poisson"][2] - 1) < 0.02

# ---------- hole degeneracy at the peak (hole mass taken as m_e) ----------
N_v = 2 * (2 * np.pi * m_e * k * temperature / h**2) ** 1.5 * 1e-6
filling = peak / N_v
def fugacity(r):
    return float(mp.re(mp.findroot(lambda z: -mp.polylog(1.5, -z) - r, r)))
dr = 1e-3 * filling
degenerate_D = ((filling + dr) * fugacity(filling + dr)
                - (filling - dr) * fugacity(filling - dr)) / (2 * dr) / (2 * filling)
assert abs(degenerate_D - (1 + 3 * filling / (2 * np.sqrt(8)))) < 2e-3

# ---------- Coulomb correlation, crude linear-screening estimate ----------
def screening_length(carriers):
    return np.sqrt(permittivity * k * temperature / (e**2 * carriers * 1e6))
def energy_shift(carriers):
    return e**2 / (8 * np.pi * permittivity * screening_length(carriers))
def pair_activity(conc_cm3, correlated):
    carriers = np.sqrt(conc_cm3**2 + 4 * n_i**2)
    holes = (conc_cm3 + carriers) / 2
    excess = (energy_shift(carriers) - energy_shift(2 * n_i)) / (k * temperature)
    return conc_cm3 * holes * np.exp(-2 * excess * correlated)
up, down = 1.001 * peak, 0.999 * peak
correlation_D = ((pair_activity(up, 1) - pair_activity(down, 1))
                 / (pair_activity(up, 0) - pair_activity(down, 0)))
peak_carriers = np.sqrt(peak**2 + 4 * n_i**2)
extra_shift = (energy_shift(peak_carriers) - energy_shift(2 * n_i)) / e * 1e3
coupling = 2 * energy_shift(peak_carriers) / (k * temperature)

solubility_width = 0.75 * dose / solubility * 1e7
solubility_time = time * (solubility_width / w) ** 3

# ---------- printed numbers ----------
print("TESTS ON THE IDEAL LAW")
print(f"fitted width exponent: {exponent:.4f}")
print(f"largest shape error / peak: {shape_error:.4f}")
print("rms distance to parabola (grid cells), final w = 200 cells:")
for label, value in zip(("0", "0.001", "0.01", "0.1", "1"), distances):
    print(f"  t/t_end = {label}: {value:.3f}")
print(f"extrinsic-limit shape error / peak: {limit_error:.4f}")
print("EXAMPLE INPUTS (rough, B in Si)")
print(f"temperature: {temperature - zero_Celsius:.0f} C = {temperature:.0f} K")
print(f"n_i: {n_i:.1e} cm^-3;  D_i: {D_i:.1e} cm^2/s")
print(f"dose: {dose:.1e} cm^-2;  time: {time:.0f} s")
print("IDEAL RESULT")
print(f"beta: {beta:.2e} cm^5/s")
print(f"w^3: {(w * 1e-7)**3:.3e} cm^3")
print(f"half-width w: {w:.2f} nm;  full width: {2 * w:.2f} nm")
print(f"peak C0: {peak:.3e} cm^-3;  C0/n_i: {peak / n_i:.2f}")
print(f"D at peak: {beta * peak:.2e} cm^2/s")
for seconds in (60, 225, 1800, 14400):
    print(f"  t = {seconds} s: w = {width_nm(seconds):.2f} nm")
print(f"half-peak depth: {w / np.sqrt(2):.2f} nm")
print(f"depth at {background:.0e} cm^-3: {w * np.sqrt(1 - background / peak):.2f} nm")
print("FULLER MODELS: peak cm^-3, half-peak nm, 1e17-level nm")
for name, (top, half, foot) in models.items():
    print(f"  {name}: {top:.3e}, {half:.2f}, {foot:.2f}")
print(f"neutral_share used in last: {neutral_share:.2f}")
print("SIZES OF NEGLECTED EFFECTS")
print(f"intrinsic length sqrt(D_i t): {np.sqrt(tau):.2f} nm")
print(f"screening length, intrinsic: {screening:.2f} nm")
print(f"screening length, peak: {screening_length(peak_carriers) * 1e9:.2f} nm")
print(f"N_v: {N_v:.2e} cm^-3;  C0/N_v: {filling:.3f}")
print(f"degeneracy, D at peak: {100 * (degenerate_D - 1):+.1f} %")
print(f"degeneracy, width scale: {100 * (degenerate_D**(1/3) - 1):+.1f} %")
print(f"correlation shift per charge: {extra_shift:.1f} meV")
print(f"Coulomb coupling (small if << 1): {coupling:.2f}")
print(f"correlation, D at peak: {100 * (correlation_D - 1):+.0f} %")
print(f"correlation, width scale: {100 * (correlation_D**(1/3) - 1):+.0f} %")
print(f"rough solubility: {solubility:.1e} cm^-3")
print(f"ideal-law peak (no clustering) above it until: {solubility_time:.0f} s, w = {solubility_width:.2f} nm")
print(f"share of anneal: {100 * solubility_time / time:.1f} %")
print(f"rms width of 1 nm grown sheet: {1 / np.sqrt(12):.2f} nm")
print("PASS")
```

Output:

```
TESTS ON THE IDEAL LAW
fitted width exponent: 0.3294
largest shape error / peak: 0.0028
rms distance to parabola (grid cells), final w = 200 cells:
  t/t_end = 0: 12.757
  t/t_end = 0.001: 5.454
  t/t_end = 0.01: 1.821
  t/t_end = 0.1: 0.424
  t/t_end = 1: 0.093
extrinsic-limit shape error / peak: 0.0013
EXAMPLE INPUTS (rough, B in Si)
temperature: 800 C = 1073 K
n_i: 2.0e+18 cm^-3;  D_i: 4.0e-17 cm^2/s
dose: 5.0e+13 cm^-2;  time: 1800 s
IDEAL RESULT
beta: 4.00e-35 cm^5/s
w^3: 1.620e-17 cm^3
half-width w: 25.30 nm;  full width: 50.61 nm
peak C0: 1.482e+19 cm^-3;  C0/n_i: 7.41
D at peak: 5.93e-16 cm^2/s
  t = 60 s: w = 8.14 nm
  t = 225 s: w = 12.65 nm
  t = 1800 s: w = 25.30 nm
  t = 14400 s: w = 50.61 nm
half-peak depth: 17.89 nm
depth at 1e+17 cm^-3: 25.22 nm
FULLER MODELS: peak cm^-3, half-peak nm, 1e17-level nm
  neutral: 1.479e+19, 17.83, 26.89
  Poisson: 1.490e+19, 17.87, 27.05
  Poisson+D0: 1.512e+19, 17.61, 26.75
neutral_share used in last: 0.05
SIZES OF NEGLECTED EFFECTS
intrinsic length sqrt(D_i t): 2.68 nm
screening length, intrinsic: 3.87 nm
screening length, peak: 1.97 nm
N_v: 1.70e+20 cm^-3;  C0/N_v: 0.087
degeneracy, D at peak: +4.7 %
degeneracy, width scale: +1.5 %
correlation shift per charge: 15.3 meV
Coulomb coupling (small if << 1): 0.67
correlation, D at peak: -40 %
correlation, width scale: -15 %
rough solubility: 4.0e+19 cm^-3
ideal-law peak (no clustering) above it until: 92 s, w = 9.38 nm
share of anneal: 5.1 %
rms width of 1 nm grown sheet: 0.29 nm
PASS
```
